# Why equilibrium Hall cross-noise vanishes at zero frequency but not above it

**Q.** I have a conductor in a magnetic field along $z$, with no bias applied. I record the current fluctuations along $x$ and along $y$. The Hall conductivity couples the two directions strongly, so I expected correlated noise at low frequency. Is that expectation sound?

**A.** It mixes up two properties of the conductivity, and we need definitions to separate them. At equilibrium the current summed over the whole conductor has zero mean, along $x$ and along $y$, so we are speaking of fluctuations.

Let the conductor be uniform, with volume $V$, temperature $T$ and $N=nV$ mobile carriers of charge $q$. Let $P_i=q\sum r_i$ be their dipole moment and $J_i=dP_i/dt$ the volume-summed current. The electric field inside is held fixed, as by ideal shorts, so the fluctuations cannot charge the boundaries and drive themselves back. Define

$$C_{ij}(t)=\tfrac12\langle J_i(t)J_j(0)+J_j(0)J_i(t)\rangle,\qquad S_{ij}(\omega)=\int_{-\infty}^{\infty}dt\,e^{i\omega t}C_{ij}(t).$$

This spectrum is two-sided. "Symmetrized" refers to the order of the operators, not to the indices $x,y$. Fields vary as $e^{-i\omega t}$, and the response is $J_i=V\sum_j\sigma_{ij}(\omega)E_j$.

**Q.** Which part of $\sigma_{ij}$ sets the noise?

**A.** Let us derive it. Take energy eigenstates $|n\rangle$ with thermal probabilities $p_n$, and write $\omega_{nm}=(E_n-E_m)/\hbar$. The spectrum with $J_i$ on the left is

$$G^>_{ij}(\omega)=\int dt\,e^{i\omega t}\langle J_i(t)J_j(0)\rangle=2\pi\sum_{mn}p_m(J_i)_{mn}(J_j)_{nm}\,\delta(\omega-\omega_{nm}).$$

The opposite order, $G^<_{ij}$, has the same matrix elements and the same delta function, but $p_n$ replaces $p_m$. Since $p_n=p_me^{-\hbar\omega_{nm}/kT}$, we have $G^<=e^{-\hbar\omega/kT}G^>$. With the commutator spectrum $A=G^>-G^<$,

$$S=\tfrac12(G^>+G^<)=\tfrac12\,\frac{1+e^{-\hbar\omega/kT}}{1-e^{-\hbar\omega/kT}}\,A=\tfrac12\coth\!\Big(\frac{\hbar\omega}{2kT}\Big)A .$$

Now apply a weak field through the energy $-\mathbf P\cdot\mathbf E(t)$. First-order perturbation theory gives

$$V\sigma_{ij}(\omega)=\frac{i}{\hbar}\int_0^\infty ds\,e^{i\omega s}\langle[J_i(s),P_j(0)]\rangle .$$

Because $J_j=(i/\hbar)[H,P_j]$, the matrix elements obey $(J_j)_{nm}=i\omega_{nm}(P_j)_{nm}$. Replacing $J_j$ by $P_j$ therefore divides the commutator spectrum by $i\omega'$:

$$\langle[J_i(s),P_j(0)]\rangle=\int\frac{d\omega'}{2\pi}\,e^{-i\omega's}\,\frac{A_{ij}(\omega')}{i\omega'} .$$

Insert this and do the $s$ integral with a convergence factor $e^{-\eta s}$, $\eta\to0^+$:

$$V\sigma_{ij}(\omega)=\frac1\hbar\int\frac{d\omega'}{2\pi}\,\frac{A_{ij}(\omega')}{\omega'}\,\frac{i}{\omega-\omega'+i\eta}.$$

The sum over states shows that $A_{ij}^*=A_{ji}$. So in the Hermitian part $\sigma^H_{ij}=\frac12(\sigma_{ij}+\sigma_{ji}^*)$ the factor $A_{ij}$ is common, and the last fraction is replaced by its real part, $\eta/[(\omega-\omega')^2+\eta^2]\to\pi\delta(\omega-\omega')$. Hence $A_{ij}=2\hbar\omega V\sigma^H_{ij}$, and

$$S_{ij}(\omega)=V\Theta(\omega)\,\tfrac12[\sigma_{ij}(\omega)+\sigma_{ji}^*(\omega)],\qquad \Theta=\hbar\omega\coth\frac{\hbar\omega}{2kT}.$$

This is the fluctuation-dissipation theorem. For $\hbar\omega\ll kT$, $\Theta\to2kT$.

The Hermitian part is also what absorbs power. A field $\mathrm{Re}(\boldsymbol{\mathcal E}e^{-i\omega t})$ delivers the mean power density $\frac12\mathrm{Re}\sum\mathcal E_i^*\sigma_{ij}\mathcal E_j=\frac12\sum\mathcal E_i^*\sigma^H_{ij}\mathcal E_j$, since the anti-Hermitian part contributes an imaginary number.

**Q.** And the static Hall conductivity?

**A.** If the conductor is isotropic about $\mathbf B$, a rotation by $90^\circ$ leaves the conductivity unchanged, which requires $\sigma_{xx}=\sigma_{yy}$ and $\sigma_{yx}=-\sigma_{xy}$. Then

$$S_{xy}=V\Theta\,\tfrac12(\sigma_{xy}-\sigma_{xy}^*)=iV\Theta(\omega)\,\mathrm{Im}\,\sigma_{xy}(\omega).$$

A real field produces a real current, so $\sigma_{xy}(-\omega)=\sigma_{xy}(\omega)^*$, and a finite $\sigma_{xy}(0)$ is real. Its imaginary part is zero, and so is $S_{xy}(0)$. The static Hall current flows at right angles to the field and takes no power from it. It can be large without producing any cross-noise.

**Q.** Can I see this without the conductivity?

**A.** Yes, from two constraints on the noise itself. First, $C_{xy}(t)$ is real, so $S_{xy}(-\omega)=S_{xy}(\omega)^*$; at $\omega=0$ the cross-spectrum must be real. Second, the rotation turns the pair $(J_x,J_y)$ into $(J_y,-J_x)$ without changing the statistics, so $S_{xy}=-S_{yx}$. Stationarity gives $S_{yx}=S_{xy}^*$, hence $S_{xy}=-S_{xy}^*$, which is imaginary at every frequency. At $\omega=0$ the number must be both real and imaginary, so it is zero. At finite $\omega$ the first constraint merely relates $\omega$ to $-\omega$, and an imaginary part odd in $\omega$ is allowed.

**Q.** Allowed, but why does it appear?

**A.** Because the magnetic field makes the two senses of rotation dissipate differently. Use $E_\pm=E_x\pm iE_y$ and $J_\pm=J_x\pm iJ_y$. With the isotropic tensor,

$$J_x+iJ_y=V(\sigma_{xx}-i\sigma_{xy})(E_x+iE_y),$$

and likewise for the other sign, so $\sigma_\pm=\sigma_{xx}\mp i\sigma_{xy}$. Taking real parts, $\mathrm{Re}\,\sigma_\pm=\mathrm{Re}\,\sigma_{xx}\pm\mathrm{Im}\,\sigma_{xy}$, and therefore

$$\mathrm{Im}\,\sigma_{xy}=\tfrac12(\mathrm{Re}\,\sigma_+-\mathrm{Re}\,\sigma_-).$$

The noise power of $J_\pm/\sqrt2$ is

$$S_\pm=\tfrac12(S_{xx}+S_{yy}\mp iS_{xy}\pm iS_{yx})=S_{xx}\mp iS_{xy}=V\Theta\,\mathrm{Re}\,\sigma_\pm .$$

So $-iS_{xy}=\frac12(S_+-S_-)$: the imaginary cross-spectrum measures the imbalance between the two circular noise powers. Both powers are non-negative, so $|S_{xy}|\le S_{xx}$. At zero frequency a rotating field no longer rotates, the two senses become indistinguishable, and the imbalance disappears.

**Q.** Please put a model behind this.

**A.** Take the Drude model, with one mass $m$ and one scattering time $\tau$:

$$m\dot{\mathbf v}=q(\mathbf E+\mathbf v\times\mathbf B)-m\mathbf v/\tau .$$

Let $\omega_c=qB/m$ carry the sign of $q$. The components are $\dot v_x=qE_x/m+\omega_cv_y-v_x/\tau$ and $\dot v_y=qE_y/m-\omega_cv_x-v_y/\tau$. Adding $\pm i$ times the second to the first gives

$$\dot v_\pm=\frac{q}{m}E_\pm\mp i\omega_cv_\pm-\frac{v_\pm}{\tau}.$$

For $e^{-i\omega t}$ the derivative is $-i\omega v_\pm$. With $\sigma_0=nq^2\tau/m$,

$$\sigma_\pm=\frac{\sigma_0}{1-i(\omega\mp\omega_c)\tau},\qquad \mathrm{Re}\,\sigma_\pm=\sigma_0L_\pm,\qquad L_\pm=\frac{1}{1+(\omega\mp\omega_c)^2\tau^2}.$$

From $\sigma_{xy}=\frac i2(\sigma_+-\sigma_-)$ the Hall conductivity is

$$\sigma_{xy}=\frac{\sigma_0\omega_c\tau}{(1-i\omega\tau)^2+\omega_c^2\tau^2}.$$

For the noise we need the sum and difference of the Lorentzians. Their denominators differ by $4\omega\omega_c\tau^2$ and add to $2[1+(\omega^2+\omega_c^2)\tau^2]$, so

$$\frac{S_{xy}}{S_{xx}}=i\,\frac{L_+-L_-}{L_++L_-}=\frac{2i\,\omega\omega_c\tau^2}{1+(\omega^2+\omega_c^2)\tau^2}.$$

At low frequency $L_+-L_-\to4\omega\omega_c\tau^2/(1+\omega_c^2\tau^2)^2$. In the classical regime this gives

$$S_{xy}\simeq 4ikTV\sigma_0\,\frac{\omega_c\tau\;\omega\tau}{(1+\omega_c^2\tau^2)^2}.$$

The cross-spectrum leaves zero linearly. It vanishes for $B\to0$. For $\omega\gg|\omega_c|,1/\tau$ the ratio falls as $2i\omega_c/\omega$, because a carrier hardly turns during one period. For weak scattering, the noise gathers into narrow peaks near $\pm\omega_c$.

**Q.** What would I see in the time records?

**A.** A delay. With the magnetic field present but no electric field, the mean velocity that remains from an initial value is $v_+(t)=v_+(0)e^{-i\omega_ct-t/\tau}$ for $t>0$. Its real part is

$$v_x(t)=e^{-t/\tau}[v_x(0)\cos\omega_ct+v_y(0)\sin\omega_ct].$$

For independent classical carriers, equipartition gives $\langle v_iv_j\rangle=\delta_{ij}kT/m$. Multiplying by $v_y(0)$ and summing over carriers,

$$C_{xy}(t)=\frac{Nq^2kT}{m}\,e^{-|t|/\tau}\sin\omega_ct .$$

For negative times I used $C_{xy}(-t)=C_{yx}(t)$; the corresponding $v_y(t)$ contains $-v_x(0)\sin\omega_ct$, so the function is odd. Its integral over all times is zero, and that integral is $S_{xy}(0)$. Its sine transform is not zero:

$$S_{xy}=2i\int_0^\infty dt\,C_{xy}(t)\sin\omega t=ikTV\sigma_0(L_+-L_-),$$

where $2\sin\omega_ct\sin\omega t=\cos(\omega-\omega_c)t-\cos(\omega+\omega_c)t$ was used. This agrees with the theorem at $\Theta=2kT$. A fluctuation along $y$ turns into one along $x$ later, while earlier it came from one of the opposite sign. A long time average cancels the two, but a measurement in quadrature retains them.

**Q.** Where does Onsager reciprocity enter? You have used only rotation.

**A.** It tells you what happens when the field is reversed, and it covers less symmetric samples. Microscopic reversibility gives $\sigma_{ij}(\omega,\mathbf B)=\sigma_{ji}(\omega,-\mathbf B)$. In general

$$\mathrm{Re}\,S_{xy}=\tfrac12V\Theta\,\mathrm{Re}(\sigma_{xy}+\sigma_{yx}),\qquad \mathrm{Im}\,S_{xy}=\tfrac12V\Theta\,\mathrm{Im}(\sigma_{xy}-\sigma_{yx}).$$

Reversing $\mathbf B$ exchanges the indices, so the real part is even in $B$ and the imaginary part is odd.

Suppose the sample is anisotropic but has a mirror plane that takes $x$ to $-x$. The mirror reverses $J_x$, and also $B_z$, so $\sigma_{xy}(B)=-\sigma_{xy}(-B)$. Reciprocity turns the right side into $-\sigma_{yx}(B)$. The real cross-noise again vanishes, although $\sigma_{xx}\ne\sigma_{yy}$.

**Q.** So when does a real zero-frequency signal survive?

**A.** It can survive when neither the rotation nor the mirror symmetry holds, for instance when the axes of anisotropy are tilted with respect to your contacts. Consider masses $m(1\pm d)$ along axes at $45^\circ$, so that the mass tensor has diagonal elements $m$ and off-diagonal elements $md$. With a single $\tau$, the static equation of motion gives

$$\sigma(0)=nq^2\begin{pmatrix}m/\tau&md/\tau-qB\\ md/\tau+qB&m/\tau\end{pmatrix}^{-1}
=\frac{nq^2}{D}\begin{pmatrix}m/\tau&qB-md/\tau\\-qB-md/\tau&m/\tau\end{pmatrix},$$

where $D$ is the determinant. In the index-symmetric part the $qB$ terms cancel, leaving $S_{xy}(0)/S_{xx}(0)=-d$. For $d=0.025$ the ratio is $-0.025$, whatever the field in this model. A misaligned anisotropy therefore mimics a Hall correlation at low frequency, but it is even in $B$.

**Q.** Quantum mechanically $J_x$ and $J_y$ do not commute in a magnetic field. Is the zero an artefact of symmetrizing them?

**A.** No. The unsymmetrized spectrum is $G^>_{xy}=A_{xy}/(1-e^{-\hbar\omega/kT})$. As $\omega\to0$ the denominator becomes $\hbar\omega/kT$, and $G^>_{xy}\to2kTV\sigma^H_{xy}(0)=0$. The zero-frequency result does not depend on the ordering.

The equal-time values do. The kinetic momenta $\Pi_i$ obey $[\Pi_x,\Pi_y]=i\hbar qB$ for each carrier, and the current per carrier is $q\Pi_i/m$, so

$$[J_x,J_y]=N\frac{q^2}{m^2}\,i\hbar qB=i\hbar\frac{Nq^2\omega_c}{m}.$$

The commutator equals $\int A_{xy}\,d\omega/2\pi$ with $A_{xy}=2i\hbar\omega V\,\mathrm{Im}\,\sigma_{xy}$. Therefore

$$\int_{-\infty}^{\infty}\frac{d\omega}{\pi}\,\omega\,\mathrm{Im}\,\sigma_{xy}(\omega)=\frac{nq^2\omega_c}{m}.$$

The Drude form satisfies this. With $\mathrm{Im}\,\sigma_{xy}=\frac12\sigma_0(L_+-L_-)$, shift the variable by $\pm\omega_c$ in the two terms under a common symmetric cutoff. The parts odd in the shifted variable vanish as the cutoff grows, and what remains is $2\omega_c\int du/(1+u^2\tau^2)=2\pi\omega_c/\tau$. Multiplication by $\sigma_0/2\pi$ gives $\sigma_0\omega_c/\tau=nq^2\omega_c/m$. The extra factor $\omega$ makes this integrand even. The symmetrized equal-time correlation instead integrates $\Theta\,\mathrm{Im}\,\sigma_{xy}$, which is odd, and gives zero.

**Q.** How large is the signal in a semiconductor?

**A.** Take round parameters in the rough regime of high-purity n-type GaAs at 77 K: electron density $10^{13}$ cm$^{-3}$, mobility $\mu=10^5$ cm$^2$/Vs, mass $0.067\,m_e$, and $B=0.2$ T. Consider a cube of side $L=10$ µm inside the material, with currents $I_i=J_i/L$. Dividing $S_{ij}$ by $L^2$ with $V=L^3$ leaves the current noise $L\Theta\sigma^H_{ij}$.

The scattering time is $\tau=\mu m/e=3.81$ ps. Then $|\omega_c|\tau=\mu B=10\times0.2=2$ in SI units, and the cyclotron frequency is $f_c=83.6$ GHz. The conductivity without magnetic field is $\sigma_0=ne\mu=0.160$ S/cm, so $\sigma_0L=160$ µS and $2kT\sigma_0L=0.341$ pA²/Hz.

At zero frequency $\sigma_{xx}=\sigma_0/(1+4)=0.2\,\sigma_0$ and $\sigma_{xy}=-2\sigma_0/5=-0.4\,\sigma_0$. The Hall response is twice the longitudinal one, yet the cross-noise is zero. With the internal field held fixed, the theorem gives these two-sided spectra, in pA²/Hz:

| $f$ (GHz) | $S_{xx}$ | $\mathrm{Im}\,S_{xy}$ | $\mathrm{Im}\,S_{xy}/S_{xx}$ |
|---:|---:|---:|---:|
| 0 | 0.068 | 0 | 0 |
| 10 | 0.070 | −0.013 | −0.19 |
| 40 | 0.099 | −0.064 | −0.65 |
| 83.6 | 0.180 | −0.160 | −0.89 |
| 200 | 0.023 | −0.016 | −0.69 |

**Q.** Why is it almost fully correlated at resonance?

**A.** For electrons $\omega_c<0$, so at $\omega=|\omega_c|$ we have $L_-=1$ and $L_+=1/(1+4^2)=1/17$. The circular noise powers are 0.341 and 0.020 pA²/Hz. Half their sum is $S_{xx}=0.180$, and half their difference is $|S_{xy}|=0.160$ pA²/Hz. An analyser that reports one-sided spectra would show 0.321 pA²/Hz for the latter.

The minus sign belongs to electrons, $\mathbf B$ along $+z$, and the transform $e^{i\omega t}$. Changing any one of these, or exchanging the channels, reverses it.

In time, the rms current per axis is $(e/L)\sqrt{NkT/m}\approx0.21$ µA, with $N=10^4$ electrons. The magnitude $e^{-t/\tau}\sin|\omega_c|t$ is greatest where its derivative vanishes, $\tan|\omega_c|t=|\omega_c|\tau=2$. This gives a delay of 2.1 ps, at which $|C_{xy}|$ is 0.51 of $C_{xx}(0)$.

**Q.** Would a real sample behave like this?

**A.** The mobility is of the right order for pure material at this temperature, but the density is at the low end for it. At such a density a free-standing cube would not work: emptying it of electrons takes a potential difference below 0.2 V, while the surface barrier of bare GaAs is typically about 0.7 V, so it would be depleted throughout. The cube must be a region well inside a larger crystal, more than about 10 µm from any bare surface. Such a region has no shorts at its faces, so the fixed internal field behind the table is an idealization, and at low frequency it matters a great deal.

The size of the effect depends on the geometry. A simple example, though not a model of the embedded region, is an isolated sphere of the same uniform carrier density, in a medium with the same relative permittivity, 12.9, so $\epsilon=12.9\,\epsilon_0$. Charge displaced to the surface adds $-\mathbf P/(3V\epsilon)$ to the field. Since $\mathbf P=i\mathbf J/\omega$, the response to the external field obeys

$$\frac1{\sigma_\pm^{\rm ext}}=\frac1{\sigma_\pm}+\frac{i}{3\omega\epsilon}=\frac{1-i(\omega'\mp\omega_c)\tau}{\sigma_0},\qquad \omega'=\omega-\frac{\omega_p^2}{3\omega},$$

with $\omega_p^2=ne^2/(\epsilon m)$. Here $\omega_p/2\pi=30.5$ GHz. At $f_c$ the shift is small, and the cross-spectrum is 0.99 of its fixed-field value. At 10 GHz, $\omega'$ is negative: $10-30.5^2/30\approx-21$ GHz. The cross-spectrum there has the opposite sign and 2.2 times the magnitude. At 40 GHz the cross-spectrum is 0.75 of its fixed-field value. So the rows of the table at 10 and 40 GHz depend on the fixed internal field, while the value near resonance is almost unaffected in this geometry. In the sphere the zero at $\omega=0$ survives, since $|\omega'|\to\infty$ suppresses both circular currents. In the embedded region the surrounding carriers respond too, so the sphere's numbers do not carry over to it. Its cross-noise at $\omega=0$ still vanishes by the symmetry argument above, provided that the region and its surroundings are unchanged by the $90^\circ$ rotation.

**Q.** And the single scattering time, or the classical treatment?

**A.** Suppose $\tau$ falls as the inverse square root of the electron energy $\varepsilon$. Average the Drude result over a thermal distribution with weight $x^{3/2}e^{-x}$, $x=\varepsilon/kT$, keeping the mobility fixed. Numerical integration changes $\mathrm{Im}\,S_{xy}$ at $f_c$ by 0.6 %. The change is not this small at every frequency: with the same scattering law, the magnitude at 40 GHz falls by about 8 %. It also depends on the law. For $\tau\propto\varepsilon^{3/2}$, the form typical of ionized-impurity scattering, which matters in GaAs at this temperature, the magnitude falls by about 35 % at 10 and 40 GHz and by less than 2 % at $f_c$. Only the value near resonance is insensitive to the scattering mechanism.

The quantum factor $\Theta/2kT$ exceeds one by 0.02 % at $f_c$, and the Landau-level spacing is $0.05\,kT$, so a classical description is reasonable. The band is taken as parabolic; in GaAs the mass grows with energy by about 2 % for thermal carriers at 77 K, which moves the cyclotron frequency to roughly 82 GHz and lowers the cross-spectrum at 200 GHz by several per cent, while the value at $f_c$ hardly changes. The mean free path, $\tau$ times the mean thermal speed $\sqrt{8kT/(\pi m)}$, is 8 % of the side, which limits the accuracy of a local conductivity near the faces.

If you want to separate the effects in an experiment, record both quadratures and reverse $\mathbf B$. The part in quadrature that changes sign is the cyclotron rotation. An in-phase part that keeps its sign points to broken symmetry in the plane or to coupling between your two channels. Tilted anisotropy is one source, but not the only one: with an isotropic mass and $\mu B=2$, a field tilted $5^\circ$ from $z$ toward the $x$–$y$ diagonal gives $S_{xy}(0)/S_{xx}(0)=0.015$, and pick-up axes $1.5^\circ$ off perpendicular give 0.026. The relative delay of the channels must also be calibrated: 1 ps at $f_c$ moves about half of the cyclotron signal into the in-phase part, where it still changes sign with $\mathbf B$.
